**Mean excitation energy and mean loss per collision for fast protons**

The program compares the mean excitation energy $I$, the geometric mean of excitation energies $W$ weighted by dipole strengths $f$, with the mean loss per inelastic collision $w=S/\sigma$. Here $S$ is the stopping cross section, $\sigma$ the total inelastic cross section and $v$ the projectile speed. For hydrogen it asserts the Bethe and closure sum rules, agreement of $I$ with a Laguerre-basis diagonalization, and agreement of the Born integrals with the asymptotic formulas and their logarithmic slopes. For a silicon-like three-shell model it asserts that the closed formulas agree with a momentum grid restricted only by the kinematic condition $W\le qv$, where $q$ is the momentum transfer. At 3 MeV the output gives $w=25$ eV against $I=15.0$ eV for hydrogen, and $w=56$ eV against $I=171$ eV for the silicon-like target. Replacing the three shells by one resonance at the same $I$ leaves the stopping unchanged but raises $w$ to 270 eV. The last lines of output size neglected effects, among them the shell model's error of −8.5 % in $w$ when tried on hydrogen.

## Program and output

```python
"""Mean excitation energy I versus mean energy loss per inelastic collision.

Result under test (Hartree atomic units, projectile charge 1, speed v):
  stopping cross section  S = (4 pi Z / v^2) ln(2 v^2 / I),
  ln I = sum f ln W / sum f      (f: dipole strengths, W: excitation energies),
  mean loss per collision w = S / sigma, which is not I and tends slowly to
  2 sum f / sum(f/W) at high speed.
Hydrogen is treated with its full Born generalized oscillator strengths;
a silicon-like solid is treated with a three-shell model.
In the hydrogen routines E = W/(1/2 hartree) and Q = q^2 (both in rydberg).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln, k0, k1

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
PROTON_MASS = const.m_p / const.m_e
LIGHT_SPEED = 1 / const.alpha
X_E, G_E = np.polynomial.legendre.leggauss(800)
X_Q, G_Q = np.polynomial.legendre.leggauss(400)
N_BOUND = np.arange(2, 201).astype(float)


# ---------- hydrogen: generalized oscillator strengths ----------
def common_factor(E, Q):
    return 128 * E * (Q + E / 3) / ((Q - E) ** 2 + 4 * Q) ** 3


def gos_bound(n, Q):
    ratio = ((1 - 1 / n) ** 2 + Q) / ((1 + 1 / n) ** 2 + Q)
    return common_factor(1 - 1 / n**2, Q) * 2 / n**3 * ratio**n


def gos_continuum(E, Q):
    k = np.sqrt(E - 1)
    phase = np.arctan2(2 * k, Q - E + 2)
    return (common_factor(E, Q) * np.exp(-2 * phase / k)
            / (1 - np.exp(-2 * np.pi / k)))


def energy_grid(top):
    """Bound and continuum energies with summation weights."""
    half = np.log(top) / 2
    E_cont = np.exp(half * (X_E + 1))
    weight_cont = half * G_E * E_cont
    weight_bound = np.ones_like(N_BOUND)
    last = N_BOUND[-1]
    weight_bound[-1] += last**3 / (2 * (last + 0.5) ** 2)  # n^-3 tail
    E = np.concatenate([1 - 1 / N_BOUND**2, E_cont])
    return E, np.concatenate([weight_bound, weight_cont]), E_cont


def strengths_at(Q, top=1e6):
    E, weight, E_cont = energy_grid(top)
    f = np.concatenate([gos_bound(N_BOUND, Q), gos_continuum(E_cont, Q)])
    return E, weight * f


def born_hydrogen(v):
    """v^2/(2 pi) times (S, sigma), by integration over E and ln Q."""
    E, weight, E_cont = energy_grid(160 * v**2)
    Q_min = E**2 / (4 * v**2)
    Q_max = 30 * (E + Q_min) + 300
    half = np.log(Q_max / Q_min) / 2
    Q = Q_min[:, None] * np.exp(half[:, None] * (X_Q + 1))
    nb = len(N_BOUND)
    f = np.vstack([gos_bound(N_BOUND[:, None], Q[:nb]),
                   gos_continuum(E_cont[:, None], Q[nb:])])
    integral = half * (f @ G_Q)
    return np.sum(weight * integral), np.sum(weight * integral / (E / 2))


for Q in (0.3, 1.0, 5.0):
    E, f = strengths_at(Q)
    form_factor = 1 / (1 + Q / 4) ** 2
    assert abs(f.sum() - 1) < 1e-4
    assert abs(Q * np.sum(f / E) - (1 - form_factor**2)) < 1e-4

E_dip, f_dip = strengths_at(0.0)
W_dip = E_dip / 2
assert abs(f_dip.sum() - 1) < 1e-4
inverse_sum = np.sum(f_dip / W_dip)
assert abs(inverse_sum - 2.0) < 1e-3      # 2 <z^2> of the 1s state
I_H = np.exp(np.sum(f_dip * np.log(W_dip)) / f_dip.sum())
harmonic_H = f_dip.sum() / inverse_sum
arithmetic_H = np.sum(f_dip * W_dip) / f_dip.sum()
log_inverse = np.sum(f_dip / W_dip * np.log(W_dip)) / inverse_sum
assert harmonic_H < I_H < arithmetic_H


def laguerre_mean_excitation(size=30):
    """I of hydrogen from diagonalizing the p channel."""
    x, w = np.polynomial.laguerre.laggauss(2 * size + 10)
    r, w = x / 2, w / 2
    phi, dphi = [], []
    for m in range(size):
        norm = np.exp(0.5 * (gammaln(m + 5) - gammaln(m + 1)))
        lag = eval_genlaguerre(m, 4, x)
        dlag = -2 * eval_genlaguerre(m - 1, 5, x) if m else 0 * x
        phi.append(r**2 * lag / norm)
        dphi.append((2 * r * lag + r**2 * dlag - r**2 * lag) / norm)
    phi, dphi = np.array(phi), np.array(dphi)
    overlap = (phi * w) @ phi.T
    ham = 0.5 * (dphi * w) @ dphi.T + (phi * w * (1 / r**2 - 1 / r)) @ phi.T
    energy, vec = eigh(ham, overlap)
    dipole = vec.T @ (phi @ (w * 2 * r**2))
    W = energy + 0.5
    f = 2 * W * dipole**2 / 3
    assert abs(f.sum() - 1) < 1e-6
    return np.exp(np.sum(f * np.log(W)))


I_H_basis = laguerre_mean_excitation()
assert abs(I_H_basis / I_H - 1) < 1e-3

# ---------- projectile and Born results for hydrogen ----------
T_eV = 3.0e6
v = np.sqrt(2 * T_eV / HARTREE_EV / PROTON_MASS)
v_fast = 40.0
S1, sig1 = born_hydrogen(v)
S2, sig2 = born_hydrogen(v_fast)
deficit = np.log(2 * v**2 / I_H) - S1 / 2
assert abs(deficit) < 2 / v**2
assert abs(np.log(2 * v_fast**2 / I_H) - S2 / 2) < 0.003
for speed, sigma, tol in ((v, sig1, 5e-3), (v_fast, sig2, 1e-3)):
    closure = 2 * (np.log(speed**2) - 2 * log_inverse
                   + 2 * np.log(2) - 13 / 12)
    assert abs(sigma / closure - 1) < tol
log_span = np.log(v_fast**2 / v**2)
slope_S, slope_sigma = (S2 - S1) / log_span, (sig2 - sig1) / log_span
assert abs(slope_S / 2 - 1) < 0.01
assert abs(slope_sigma / inverse_sum - 1) < 0.01
mean_H, mean_H_fast = S1 / sig1, S2 / sig2
assert mean_H > 1.3 * I_H


# ---------- shell model ----------
def shell_formula(f, W, speed):
    """v^2/(2 pi) times (S, sigma), closed form, all W < 2 v^2."""
    L = np.log(2 * speed**2 / W)
    return (np.sum(2 * f * L),
            np.sum(f * ((L + 1) / W - 1 / (2 * speed**2))))


def shell_grid(f, W, speed, points=400001):
    """Loss W_k or free recoil q^2/2, allowed only if loss <= q v."""
    lnq = np.linspace(np.log(W.min() / speed / 2), np.log(4 * speed), points)
    q = np.exp(lnq)
    loss = np.maximum(W[:, None], q**2 / 2)
    energy = 2 * f[:, None] * (loss <= q * speed) * (lnq[1] - lnq[0])
    return loss, energy, energy / loss


allowed = W_dip < 2 * v**2
S_try, sig_try = shell_formula(f_dip[allowed], W_dip[allowed], v)
model_error = (S_try / sig_try) / mean_H - 1
assert abs(model_error) < 0.15

density_nm3 = 50.0
density = density_nm3 * BOHR_NM**3
plasmon = np.sqrt(4 * np.pi * 4 * density)
f_si = np.array([4.0, 8.0, 2.0])
W_si = np.array([plasmon, 250 / HARTREE_EV, 4000 / HARTREE_EV])
Z = f_si.sum()
I_si = np.exp(np.sum(f_si * np.log(W_si)) / Z)
assert W_si.max() < 2 * v**2
S_si, sig_si = shell_formula(f_si, W_si, v)
loss, energy, number = shell_grid(f_si, W_si, v)
assert abs(energy.sum() / S_si - 1) < 1e-3
assert abs(number.sum() / sig_si - 1) < 1e-3
mean_si = S_si / sig_si
assert mean_si < 0.5 * I_si
above = loss > I_si
share_number = number[above].sum() / number.sum()
share_energy = energy[above].sum() / energy.sum()
share_plasmon = number[0][loss[0] <= plasmon].sum() / number.sum()

_, energy_one, number_one = shell_grid(np.array([Z]), np.array([I_si]), v)
assert abs(energy_one.sum() / energy.sum() - 1) < 1e-3
mean_one = energy_one.sum() / number_one.sum()
assert mean_one > 2 * mean_si

prefactor = 2 * np.pi / v**2 * density
stopping = prefactor * S_si * HARTREE_EV / BOHR_NM       # eV/nm
free_path = BOHR_NM / (prefactor * sig_si)               # nm
wrong_path = I_si * HARTREE_EV / stopping                # nm
membrane = 10.0                                          # nm

# ---------- sizes of neglected effects ----------
gamma = 1 + T_eV / HARTREE_EV / (PROTON_MASS * LIGHT_SPEED**2)
beta2 = 1 - 1 / gamma**2
L_si = S_si / (2 * Z)
L_rel = np.log(2 * LIGHT_SPEED**2 * beta2 * gamma**2 / I_si) - beta2
relativity = (L_rel / (beta2 * LIGHT_SPEED**2)) / (L_si / v**2) - 1
bloch = -np.sum(1 / np.arange(1, 20001.0) ** 3) / v**2 / L_si


def distant_logs(w):
    """Even and odd (in charge) stopping logs of a classical oscillator,
    impact parameters from 1/v to four adiabatic radii."""
    radius = v / w
    b = np.geomspace(1 / v, 4 * radius, 60)
    b2 = np.concatenate([b, b])
    charge = np.concatenate([np.ones(60), -np.ones(60)])

    def rate(t, s):
        dx, dy = v * t - s[0], b2 - s[1]
        pull = charge / (dx * dx + dy * dy) ** 1.5
        return np.array([s[2], s[3], pull * dx - w * w * s[0],
                         pull * dy - w * w * s[1]])

    t_end = 8 / w
    steps = int(np.ceil(2 * t_end / (b[0] / v / 6)))
    h = 2 * t_end / steps
    s = np.zeros((4, 120))
    for i in range(steps):
        t = -t_end + i * h
        a1 = rate(t, s)
        a2 = rate(t + h / 2, s + h / 2 * a1)
        a3 = rate(t + h / 2, s + h / 2 * a2)
        a4 = rate(t + h, s + h * a3)
        s = s + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    gain = 0.5 * (s[2]**2 + s[3]**2 + w * w * (s[0]**2 + s[1]**2))
    plus, minus = [v**2 / 2 * np.trapezoid(b**2 * g, np.log(b))
                   if hasattr(np, "trapezoid")
                   else v**2 / 2 * np.trapz(b**2 * g, np.log(b))
                   for g in (gain[:60], gain[60:])]
    xi = b[0] / radius
    assert abs((plus + minus) / 2 / (xi * k0(xi) * k1(xi)) - 1) < 0.03
    return (plus - minus) / 2


odd_valence, odd_L = distant_logs(W_si[0]), distant_logs(W_si[1])
assert odd_valence > 0 and odd_L > 0
barkas = (4 * odd_valence + 8 * odd_L) / (Z * L_si)
slater_charge = 14 - (2 * 0.85 + 7 * 0.35)
orbital_v2 = (slater_charge / 2) ** 2
shell_shift = -8 * deficit * orbital_v2 / (Z * L_si)
K_share = 2 * np.log(2 * v**2 / W_si[2]) / (Z * L_si)
si_mass = 28 * const.atomic_mass / const.m_e
reduced = PROTON_MASS * si_mass / (PROTON_MASS + si_mass)
screening = 0.8853 / Z ** (1 / 3)
nuclear = Z / si_mass * np.log(screening * reduced * v**2 / Z) / L_si
W_shift = W_si * np.array([1.1, 1.0, 1.0])
S_shift, sig_shift = shell_formula(f_si, W_shift, v)
valence_shift = (S_shift / sig_shift) / mean_si - 1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Proton energy", T_eV / 1e6, "MeV")
show("Proton speed v", v, "a.u.")
show("Largest loss to a free electron 2v^2", 2 * v**2 * HARTREE_EV, "eV")
print("-- hydrogen atom, first Born approximation --")
show("H sum f/W", inverse_sum, "1/hartree")
show("H mean of ln W with weights f/W", log_inverse)
show("H harmonic dipole mean", harmonic_H * HARTREE_EV, "eV")
show("H mean excitation energy I", I_H * HARTREE_EV, "eV")
show("H I from Laguerre basis", I_H_basis * HARTREE_EV, "eV")
show("H arithmetic dipole mean", arithmetic_H * HARTREE_EV, "eV")
show("H Born v^2 S/(4 pi)", S1 / 2)
show("H Bethe logarithm ln(2v^2/I)", np.log(2 * v**2 / I_H))
show("H Born v^2 sigma/(4 pi)", sig1 / 2)
show("H mean loss per collision, 3 MeV", mean_H * HARTREE_EV, "eV")
show("H mean loss per collision, v = 40", mean_H_fast * HARTREE_EV, "eV")
show("H high-speed limit of mean loss", 2 * harmonic_H * HARTREE_EV, "eV")
show("H slope of v^2 S/(2 pi) in ln v^2", slope_S)
show("H slope of v^2 sigma/(2 pi) in ln v^2", slope_sigma)
print("-- silicon-like shell model, 3 MeV protons --")
show("Atom density", density_nm3, "1/nm^3")
for name, f, W in zip(("valence", "L", "K"), f_si, W_si):
    print(f"Shell {name}: {f:.0f} electrons at {W * HARTREE_EV:.1f} eV")
show("Mean excitation energy I", I_si * HARTREE_EV, "eV")
show("Stopping logarithm ln(2v^2/I)", L_si)
show("Stopping power", stopping, "eV/nm")
show("Mean loss per collision", mean_si * HARTREE_EV, "eV")
show("I divided by mean loss", I_si / mean_si)
show("High-speed limit of mean loss",
     2 * Z / np.sum(f_si / W_si) * HARTREE_EV, "eV")
show("Inelastic mean free path", free_path, "nm")
show("Mean free path if I were the mean loss", wrong_path, "nm")
show("Collisions at the valence resonance", 100 * share_plasmon, "%", 3)
show("Collisions with loss above I", 100 * share_number, "%", 3)
show("Energy lost in collisions above I", 100 * share_energy, "%", 3)
show("Mean loss, single resonance at same I", mean_one * HARTREE_EV, "eV")
show("Membrane thickness", membrane, "nm")
show("Mean energy loss in membrane", stopping * membrane, "eV")
show("Mean collisions in membrane", membrane / free_path)
show("No-collision chance", 100 * np.exp(-membrane / free_path), "%", 3)
show("No-collision chance under misreading",
     100 * np.exp(-membrane / wrong_path), "%", 3)
print("-- sizes of neglected effects --")
show("Relativity, on stopping", 100 * relativity, "%", 2)
show("Bloch term, on stopping", 100 * bloch, "%", 2)
show("Barkas term (valence and L), on stopping", 100 * barkas, "%", 2)
show("L-shell orbital motion, on stopping", 100 * shell_shift, "%", 2)
show("K-shell share of stopping", 100 * K_share, "%", 2)
show("Nuclear over electronic stopping", 100 * nuclear, "%", 2)
show("Valence resonance +10 %, on mean loss", 100 * valence_shift, "%", 2)
show("Shell-model error in mean loss, tried on H", 100 * model_error, "%", 2)
print("all good")
```

Output:

```
Proton energy: 3 MeV
Proton speed v: 10.96 a.u.
Largest loss to a free electron 2v^2: 6535 eV
-- hydrogen atom, first Born approximation --
H sum f/W: 2 1/hartree
H mean of ln W with weights f/W: -0.7664
H harmonic dipole mean: 13.61 eV
H mean excitation energy I: 14.99 eV
H I from Laguerre basis: 14.99 eV
H arithmetic dipole mean: 18.14 eV
H Born v^2 S/(4 pi): 6.069
H Bethe logarithm ln(2v^2/I): 6.078
H Born v^2 sigma/(4 pi): 6.62
H mean loss per collision, 3 MeV: 24.95 eV
H mean loss per collision, v = 40: 25.6 eV
H high-speed limit of mean loss: 27.21 eV
H slope of v^2 S/(2 pi) in ln v^2: 2.006
H slope of v^2 sigma/(2 pi) in ln v^2: 2.003
-- silicon-like shell model, 3 MeV protons --
Atom density: 50 1/nm^3
Shell valence: 4 electrons at 16.6 eV
Shell L: 8 electrons at 250.0 eV
Shell K: 2 electrons at 4000.0 eV
Mean excitation energy I: 171.2 eV
Stopping logarithm ln(2v^2/I): 3.642
Stopping power: 20.33 eV/nm
Mean loss per collision: 56.18 eV
I divided by mean loss: 3.047
High-speed limit of mean loss: 102.4 eV
Inelastic mean free path: 2.764 nm
Mean free path if I were the mean loss: 8.421 nm
Collisions at the valence resonance: 79.3 %
Collisions with loss above I: 8.73 %
Energy lost in collisions above I: 67.4 %
Mean loss, single resonance at same I: 270.2 eV
Membrane thickness: 10 nm
Mean energy loss in membrane: 203.3 eV
Mean collisions in membrane: 3.619
No-collision chance: 2.68 %
No-collision chance under misreading: 30.5 %
-- sizes of neglected effects --
Relativity, on stopping: 0.35 %
Bloch term, on stopping: -0.27 %
Barkas term (valence and L), on stopping: 1.1 %
L-shell orbital motion, on stopping: -3.3 %
K-shell share of stopping: 1.9 %
Nuclear over electronic stopping: 0.065 %
Valence resonance +10 %, on mean loss: 9.7 %
Shell-model error in mean loss, tried on H: -8.5 %
all good
```
